# How depleted implant stripes come to act as an averaged dose

**Q.** A junction termination can be made lighter by cutting one implant into stripes instead of using a second implant with a smaller dose. You then replace the stripes by a uniform layer. But the field of a charged stripe is strongest at its edges. Why may I forget the edges?

**A.** Near the stripes you may not. The claim concerns the field at depth, and it needs conditions. Let the stripes run along $y$ and repeat along $x$ with pitch $p$. Each has width $w$, so the fill factor is $f=w/p$. Depth $z$ is counted downward from the semiconductor surface. Each stripe carries an active acceptor dose $D$, spread evenly over $0<z<d$. Assume for now that

- every acceptor is ionised and no holes remain, so the charge is fixed;
- the permittivity $\varepsilon$ is the same everywhere, above the surface as well;
- the array is infinite.

With $x=0$ at the centre of a stripe, the acceptor charge density in the layer is $-(qD/d)\,s(x)$, where $s=1$ in a stripe and $s=0$ in a gap. The Fourier series of $s$ has mean $f$ and cosine coefficients

$$\frac{2}{p}\int_{-w/2}^{w/2}\cos(k_nx)\,dx=\frac{4}{pk_n}\sin\frac{k_nw}{2}=\frac{2\sin(n\pi f)}{n\pi},\qquad k_n=\frac{2\pi n}{p}.$$

The charge is therefore a uniform layer of dose $fD$ plus harmonics with sheet amplitudes

$$\sigma_n=-\frac{2qD}{n\pi}\sin(n\pi f).$$

Poisson's equation is linear, so the two parts can be solved separately. Uniform donors and the applied voltage belong to the first part. For the second part I take the electrodes to be so far away that the ripple has died out before it reaches them.

**Q.** That only renames the difficulty. A charge harmonic has no net charge, but why should its field die out so fast?

**A.** Its potential must vary along $x$ as $\cos k_nx$, and in charge-free space that curvature has to be balanced by curvature along $z$. Write the ripple potential as $\sum_n\varphi_n(z)\cos k_nx$. Then

$$\varphi_n''-k_n^2\varphi_n=-\frac{\rho_n}{\varepsilon},\qquad \rho_n=\frac{\sigma_n}{d}\ \text{ for } 0<z<d,$$

and $\rho_n=0$ elsewhere. For a unit source at depth $u$ we need $g''-k_n^2g=-\delta(z-u)$, with $g$ vanishing far away on both sides. The solution is

$$g=\frac{e^{-k_n|z-u|}}{2k_n}.$$

Its slope is $+\tfrac12$ just above the source and $-\tfrac12$ just below, which gives the required jump of $-1$. For a point below the whole implant, $|z-u|=z-u$, and

$$\varphi_n(z)=\frac{\sigma_n}{2\varepsilon k_nd}\,e^{-k_nz}\int_0^d e^{k_nu}\,du
=\frac{\sigma_n}{2\varepsilon k_n}\,\frac{e^{k_nd}-1}{k_nd}\,e^{-k_nz}.$$

The dependence on $z$ is a pure exponential as soon as $z>d$. The fields follow from $\mathbf E=-\nabla\varphi$:

$$E_{x,n}=k_n\varphi_n\sin k_nx,\qquad E_{z,n}=k_n\varphi_n\cos k_nx.$$

The magnitude of this vector is $k_n|\varphi_n|$, the same at every $x$; the vector turns as one moves across the stripes. With $k=k_1=2\pi/p$, the fundamental has magnitude

$$E_1(z)=\frac{qD}{\varepsilon}\,\frac{\sin\pi f}{\pi}\,\frac{e^{kd}-1}{kd}\,e^{-kz}.$$

When $kd\ll1$ the third factor tends to 1 and the layer acts as a thin sheet. When $kd\gg1$ the result tends to $(qD/\varepsilon)(\sin\pi f/\pi)\,e^{-k(z-d)}/(kd)$. The exponential then counts from the bottom of the implant, because the charge higher up is farther away and contributes exponentially less.

**Q.** You kept one harmonic. Sharp edges contain many, and their coefficients fall only as $1/n$.

**A.** The higher ones decay faster. For a thin sheet at distance $z$, the ratio of harmonic $n$ to the fundamental is

$$\frac{|\sin n\pi f|}{n\sin\pi f}\,e^{-(n-1)kz}\le e^{-(n-1)kz},$$

since $|\sin n\theta|\le n|\sin\theta|$. The fundamental cannot drop out either, because $\sin\pi f>0$ for every $0<f<1$.

The whole ripple can also be bounded. Add the magnitudes, replace each $|\sin n\pi f|$ by 1, and use $\sum_n r^n/n=-\ln(1-r)$ with $r=e^{-kz}$:

$$|\mathbf E_{\rm ripple}|\le\frac{qD}{\pi\varepsilon}\ln\frac{1}{1-e^{-kz}}.$$

For the thick layer the same bound holds with $z$ replaced by $z-d$, because no part of the charge is closer than that. At large distance the logarithm tends to $e^{-kz}$. At zero distance it diverges, as it must for a sheet with sharp edges.

This was tested without Fourier series by adding the Coulomb fields of 4001 charged strips and subtracting the field of a uniform strip of equal total charge. For $p=2$ µm, widths of 0.6 and 1.0 µm and distances from 0.2 to 2 µm, the sum agreed with the series to within $10^{-5}(qD/\varepsilon)e^{-kz}$, and the bound held.

**Q.** A small ripple compared with what? The mean field itself can be small at some depth.

**A.** It can, and it depends on the outer electrodes. What the layer itself fixes is the change of the mean vertical field across it. Gauss's law gives this change the magnitude $qfD/\varepsilon$, apart from the donors inside the layer. I use this mean step as the scale.

Take a model of a 4H-SiC termination: $D=6\times10^{12}$ cm$^{-2}$, $p=2$ µm, $w=1$ µm, $d=0.5$ µm and relative permittivity 10. Then $f=0.5$ and the averaged dose is $3\times10^{12}$ cm$^{-2}$. The stripe step $qD/\varepsilon$ is 1.086 MV/cm and the mean step is half of it, 0.543 MV/cm. With $k=3.142$ µm$^{-1}$, the depth factor is 2.426, so

$$E_1(z)=1.086\times\frac{1}{\pi}\times2.426\,e^{-kz}=0.838\,e^{-kz}\ \text{MV/cm}.$$

The value 0.838 MV/cm is an extrapolation to $z=0$, not a field found there, since the formula starts at $z=d$.

| $z$ (µm) | fundamental (MV/cm) | largest whole ripple (MV/cm) | fundamental / mean step |
|---|---|---|---|
| 0.5 | 0.174 | 0.225 | 0.32 |
| 1.0 | 0.0362 | 0.0365 | 0.067 |
| 2.0 | 0.00157 | 0.00157 | 0.0029 |

At the bottom of the implant the higher harmonics still matter. At 1 µm they add less than 1% to the fundamental. The fundamental falls to 1% of the mean step at

$$z=\frac1k\ln\frac{0.838}{0.01\times0.543}=1.60\ \text{µm},$$

which is 1.1 µm below the implant. For a thin sheet the corresponding distance is $(p/2\pi)\ln[100\sin(\pi f)/(\pi f)]$. At fixed $f$ it is proportional to the pitch, so a finer pitch brings the averaged region closer to the surface.

**Q.** There is oxide above the silicon carbide, not more silicon carbide. Your uniform permittivity is already gone.

**A.** The exponent survives and the amplitude changes. Consider thick oxide, permittivity $\varepsilon_{\rm ox}$, filling $z<0$, and one harmonic of charge at depth $u$. In the semiconductor try

$$\varphi=C\left[e^{-k|z-u|}+\Gamma e^{-k(z+u)}\right],$$

and in the oxide $\varphi=Be^{kz}$, which vanishes far above. Continuity at $z=0$ gives $B=C(1+\Gamma)e^{-ku}$. Just below the surface the slope is $kC(1-\Gamma)e^{-ku}$, and just above it is $kB$. Equal normal displacement, $\varepsilon\varphi'(0^+)=\varepsilon_{\rm ox}\varphi'(0^-)$, then requires

$$\varepsilon(1-\Gamma)=\varepsilon_{\rm ox}(1+\Gamma)\quad\Rightarrow\quad\Gamma=\frac{\varepsilon-\varepsilon_{\rm ox}}{\varepsilon+\varepsilon_{\rm ox}}.$$

Integrating over the implant gives $(e^{kd}-1)/(kd)$ for the direct term and $\Gamma(1-e^{-kd})/(kd)$ for the image. Their ratio is $\Gamma e^{-kd}$, so the deep fundamental is multiplied by

$$1+\Gamma e^{-kd}.$$

With $\varepsilon_{\rm ox}=3.9\,\varepsilon_0$ this is 1.091, an increase of 9%. A metal directly on the surface corresponds to $\Gamma=-1$ and reduces the ripple by the factor $1-e^{-kd}$.

**Q.** Silicon carbide is not isotropic either.

**A.** That does alter the exponent. If the crystal's principal axes lie along $x$ and $z$, the equation below the implant becomes $\varepsilon_z\varphi''-\varepsilon_xk^2\varphi=0$, so the decay rate is

$$\kappa=k\sqrt{\varepsilon_x/\varepsilon_z}.$$

The unit-source solution now has the prefactor $1/(2\varepsilon_z\kappa)=1/(2k\sqrt{\varepsilon_x\varepsilon_z})$. Thus $\sqrt{\varepsilon_x\varepsilon_z}$ replaces $\varepsilon$ in the amplitude and in $\Gamma$, while $\kappa$ replaces $k$ in the exponentials and in the depth factor. This holds for the potential and the lateral field $k\varphi$. The vertical field is $\kappa\varphi$ and carries an extra factor $\kappa/k$, so the magnitude of the ripple is no longer exactly the same at every $x$.

For rough values 9.7 in the plane and 10.3 along the $c$ axis, taken along $z$, the lateral ripple at 2 µm is 1.17 times that of the isotropic model, both with oxide. A direct finite-volume solution of Poisson's equation, striped charge minus averaged charge, gave decay rates of 3.140 µm$^{-1}$ in the uniform case, 3.140 with oxide and 3.047 with oxide and anisotropy. The formulas give 3.142, 3.142 and 3.049 µm$^{-1}$.

**Q.** A real array has a first and a last stripe. Does the exponential hold under them?

**A.** No. There the difference from a uniform layer has a tail that falls as a power of distance. Consider a thin array of whole cells, each a stripe centred in one pitch, and compare it with a uniform strip of the same extent and total charge. Within one cell the difference of sheet charge is $\sigma(s-f)$, with $\sigma=-qD$. Its total is zero, and its first moment is zero by symmetry. Its second moment is

$$M=\frac{\sigma(w^3-fp^3)}{12}=\frac{\sigma w(w^2-p^2)}{12}.$$

Let $G=-\ln r/(2\pi\varepsilon)$ be the potential of a unit line charge. Far from a cell at $x_j$, the leading potential is $(M/2)\,\partial_x^2G(x-x_j,z)$. At distances large compared with $p$, the sum over cells becomes an integral between the ends $x_L$ and $x_R$:

$$\varphi\approx\frac{M}{2p}\int_{x_L}^{x_R}\partial_x^2G(x-s,z)\,ds=\frac{M}{2p}\left[\partial_xG(x-x_L,z)-\partial_xG(x-x_R,z)\right].$$

A line dipole $P$ along $+x$ at position $s$ has potential $-P\,\partial_xG(x-s,z)$. The right end therefore carries

$$P=\frac{M}{2p}=\frac{\sigma f(w^2-p^2)}{24},$$

and the left end carries $-P$. Each gives a field of magnitude $|P|/(2\pi\varepsilon r^2)$. The interior contributions have cancelled in pairs; the ends have no partner.

For a thin sheet in uniform permittivity, with the dose, pitch and width of the example, the estimate 4 µm below one end is

$$\frac{1.086\times0.5\times(4-1)}{24\times2\pi\times4^2}=6.8\times10^{-4}\ \text{MV/cm}.$$

The direct sum over 41 cells gives $7.1\times10^{-4}$ MV/cm. The distance is only two pitches, so a leading-order estimate that is 5% low is reasonable. At 15 and 30 µm below the end, the sum and the two-dipole formula agreed within 2%. The periodic ripple of the same thin sheet at 4 µm is $1.2\times10^{-6}$ MV/cm, so the end term is nearly 600 times larger. It is still only 0.13% of the mean step, or about 0.2% when the implant depth of 0.5 µm and thick oxide above the surface are included.

**Q.** You assumed full depletion at the start. An acceptor stripe attracts holes. What removes them?

**A.** The lateral field of the device has to do it. Holes can remain at a local minimum of the potential. At such a minimum, inside the stripe or at its oxide-covered surface, the total lateral field must vanish. If the mean lateral field exceeds the largest lateral ripple field anywhere in the stripe, it cannot vanish there, and no minimum exists. This condition is sufficient; it need not be necessary.

With oxide, the largest lateral ripple field in the stripe is 0.38 MV/cm. I also searched the computed potential for minima in steps of 0.01 MV/cm. This needs the mean vertical field, for which I assumed that it is zero at the surface, so that all the mean field lines ending on the acceptors come from below. The minima were present without a lateral field and vanished at 0.34 MV/cm, somewhat below the sufficient value. The grid spacing of 0.025 µm makes this result slightly high; with finer spacing it settles near 0.325 MV/cm. It also depends on the assumed vertical field: a downward field of 0.1 to 0.3 MV/cm at the surface would raise it to between 0.37 and 0.38 MV/cm, reaching the sufficient value itself near 0.2 MV/cm.

The largest ripple potential is 8.5 V, and the barrier a hole must climb from a stripe over the gap is about 16 V, against a thermal voltage of 0.039 V at 450 K. Without a lateral field, thermal spreading therefore cannot empty the stripes. Just below the field at which the minima vanish, the remaining barrier is small (about 0.1 V at 0.30 MV/cm) and thermal escape can help. If holes stay, they neutralise part of the acceptors, and the averaged dose is smaller than $fD$.

**Q.** Then how much of this applies to a real termination?

**A.** The dimensions and dose are rough typical values for 4H-SiC, but the averaged dose is low. A step equal to a rough critical field of 2.5 MV/cm would need about $1.4\times10^{13}$ cm$^{-2}$, so the example resembles a lightly doped zone. I took a mean lateral field of 1 MV/cm, which means 200 V per pitch and belongs to a strongly stressed part. Full depletion can fail where the lateral field is smaller: 3.3 kV spread evenly over 100 µm gives 0.33 MV/cm, which is below the sufficient value and so close to the field at which the minima vanish that it leaves no margin. At fixed geometry the ripple field is proportional to $D$, so stripes of $10^{13}$ cm$^{-2}$ would raise the sufficient field to about 0.63 MV/cm.

Some errors shift the mean and do not decay with depth. A rough positive oxide charge of $10^{12}$ cm$^{-2}$ cancels 33% of the averaged dose. A stripe 0.1 µm too wide at fixed pitch raises that dose by 10%. Donors of $3\times10^{15}$ cm$^{-3}$ within the implant depth offset 5%. By contrast, a Gaussian lateral straggle of $s=0.1$ µm multiplies the fundamental by $e^{-k^2s^2/2}=0.95$ and leaves the mean unchanged.

**Q.** And breakdown? That happens where the field is highest, not where your average is good.

**A.** The averaged layer must not be used for that. With the 1 MV/cm lateral field and the same assumption about vertical flux, the peak field near the stripes is 1.40 MV/cm, while the averaged layer gives 1.14 MV/cm. The stripes raise the peak by 23%; this figure depends on the assumed vertical field, running from about 30% for a downward surface field of 0.2 MV/cm to about 10% for an upward one of 1 MV/cm. The peak of 1.40 MV/cm is 56% of the rough critical field, but that ratio overstates the margin: 2.5 MV/cm is a value along the $c$ axis at higher doping than the donors assumed here, and 4H-SiC breaks down at a lower field perpendicular to $c$, which is nearly the direction of this peak. The ratio does not replace an ionisation integral along the field lines with direction-dependent coefficients. Band-to-band tunnelling would have to cross about 23 nm at the peak field, much farther than an electron wave penetrates a barrier of electronvolt height.

So the choice of pitch has two separate parts. Away from the ends of the array, the depth at which the average becomes accurate follows from $e^{-2\pi z/p}$. Whether the stripes are depleted, and whether their edges withstand the field, must be decided from the near field. The remaining computed values are in the numerical output below.

## Values computed for the example and the checks

```
stripe dose: 6.00e+12 cm^-2
pitch, width, implant depth: 2.00, 1.00, 0.50 um
fill factor: 0.500
averaged dose: 3.00e+12 cm^-2
relative permittivity, isotropic model: 10.00
relative permittivity, oxide: 3.90
relative permittivity, in plane and c axis: 9.7, 10.3
stripe field step qD/eps: 1.0857 MV/cm
mean field step qfD/eps: 0.5429 MV/cm
k = 2 pi/p: 3.1416 um^-1
implant depth factor: 2.4258
fundamental extrapolated to z=0: 0.8383 MV/cm
z=0.5 um: fundamental 1.743e-01, whole ripple 2.252e-01 MV/cm, fundamental/mean step 3.21e-01
z=1.0 um: fundamental 3.623e-02, whole ripple 3.645e-02 MV/cm, fundamental/mean step 6.67e-02
z=2.0 um: fundamental 1.566e-03, whole ripple 1.566e-03 MV/cm, fundamental/mean step 2.88e-03
z=3.0 um: fundamental 6.765e-05, whole ripple 6.765e-05 MV/cm, fundamental/mean step 1.25e-04
z=4.0 um: fundamental 2.924e-06, whole ripple 2.924e-06 MV/cm, fundamental/mean step 5.39e-06
depth where fundamental is 1% of mean step: 1.604 um
decay rate from Poisson solution, uniform: 3.1400 um^-1
decay rate from Poisson solution, oxide: 3.1400 um^-1
decay rate from Poisson solution, anisotropic: 3.0472 um^-1
oxide/uniform fundamental below implant: 1.0912
anisotropic/isotropic E_x at 2 um, with oxide: 1.1749
finite array: 41 cells, depth below its end 4.0 um
end deviation there (thin sheet): 7.078e-04 MV/cm
periodic ripple there (thin sheet): 1.205e-06 MV/cm
end deviation/mean step: 1.30e-03
mean lateral field chosen: 1.000 MV/cm
lateral field sufficient for depletion: 0.376 MV/cm
field where minima vanish in the scan: 0.34 MV/cm
peak field near stripes: 1.403 MV/cm
peak field of averaged layer: 1.138 MV/cm
rough critical field: 2.50 MV/cm
peak/critical field: 0.561
rough band gap: 3.26 eV
tunnelling distance at peak field: 23.2 nm
largest ripple potential with oxide: 8.45 V
thermal voltage at 450 K: 0.0388 V
drift donors: 3.0e+15 cm^-3
donors within implant depth/averaged dose: 0.050
rough oxide charge: 1.0e+12 cm^-2
oxide charge/averaged dose: 0.333
lateral straggle: 0.10 um
fundamental reduced by straggle to: 0.9518
stripe width error: 0.10 um
relative averaged-dose error from it: 0.100
```
